# From Rydberg Lines to the Hydrogen Continuum: Oscillator Strength at Threshold: verification in Python

```python
"""
Result under test (Rydberg units: length a0, energy Ry, levels -1/n^2):
the hydrogen 1s->np oscillator strengths f_n and the continuum density
df/deps (per Ry) meet at threshold,
    (n^3/2) f_n -> df/deps(0+) = (128/3) exp(-4),
and follow one function G(eps) = (128/3) (1+eps)^-4 exp(-4 A(eps)):
    (n^3/2) f_n = G(-1/n^2),  df/deps = G(eps)/(1-exp(-2 pi/sqrt(eps))).
A(eps) = arctan(sqrt(eps))/sqrt(eps), continued to negative eps.
Per hartree the density is twice as large, so n^3 f_n itself joins it.
phi is the regular p-wave radial solution with phi -> r^2 at the origin.
"""
import math
from fractions import Fraction as Fr
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import BarycentricInterpolator

# Lower s states: u = sqrt(weight) * r * (b0 + b1 r) * exp(-r/n0)
LOWER_1S = (1, Fr(1), [Fr(2)])
LOWER_2S = (2, Fr(1, 2), [Fr(1), Fr(-1, 2)])


# ---------- derived formulas ----------
def A(eps):
    if eps == 0:
        return 1.0
    s = math.sqrt(abs(eps))
    return math.atan(s) / s if eps > 0 else math.atanh(s) / s


def G(eps):
    return 128 / 3 * (1 + eps) ** -4 * math.exp(-4 * A(eps))


def flat_factor(eps):
    if eps <= 0:
        return 1.0
    return 1 / (1 - math.exp(-2 * math.pi / math.sqrt(eps)))


def density(eps):
    return G(eps) * flat_factor(eps)


def dipole_formula(eps):
    return 24 * (1 + eps) ** -3 * math.exp(-2 * A(eps))


# ---------- bound states: exact rational integrals ----------
def bound_exact(n, lower):
    """Return integral of phi^2, dipole integral (no sqrt(weight)), f_n."""
    n0, weight, b = lower
    a = [Fr(1)]
    for j in range(n - 2):
        a.append(a[-1] * Fr(2 * (2 - n + j), n * (4 + j) * (j + 1)))
    square = [Fr(0)] * (2 * len(a) - 1)
    for i, ai in enumerate(a):
        for j, aj in enumerate(a):
            square[i + j] += ai * aj
    norm = sum(c * math.factorial(4 + m) * Fr(n, 2) ** (5 + m)
               for m, c in enumerate(square))
    p = Fr(1, n0) + Fr(1, n)
    dip = sum(bi * aj * math.factorial(4 + i + j) / p ** (5 + i + j)
              for i, bi in enumerate(b) for j, aj in enumerate(a))
    gap = Fr(1, n0 ** 2) - Fr(1, n ** 2)
    return norm, dip, gap * weight * dip ** 2 / norm / 3


# ---------- continuum: integrate the radial equation ----------
def continuum_numeric(eps, lower, r_end):
    """Return C^2 (energy-normalised u -> C r^2), dipole of phi, df/deps."""
    n0, weight, b = lower
    bf = [float(x) for x in b] + [0.0]
    amp = math.sqrt(float(weight))

    def rhs(r, y):
        low = amp * r * (bf[0] + bf[1] * r) * math.exp(-r / n0)
        return [y[1], (2 / r ** 2 - 2 / r - eps) * y[0], r * low * y[0]]

    r0 = 0.01
    c = [1.0, -0.5]
    for j in range(2, 9):
        c.append((-2 * c[j - 1] - eps * c[j - 2]) / ((j + 2) * (j + 1) - 2))
    u0 = sum(cj * r0 ** (j + 2) for j, cj in enumerate(c))
    v0 = sum((j + 2) * cj * r0 ** (j + 1) for j, cj in enumerate(c))
    start = [u0, v0, amp * bf[0] * r0 ** 5 / 5]
    sol = solve_ivp(rhs, (r0, r_end), start, method="DOP853",
                    rtol=1e-10, atol=1e-12, t_eval=[r_end])
    assert sol.success
    u, v, dip = sol.y[:, -1]
    w = eps + 2 / r_end - 2 / r_end ** 2
    dw = -2 / r_end ** 2 + 4 / r_end ** 3
    y = w ** -0.25
    dy = -0.25 * dw * w ** -1.25
    amplitude2 = (u / y) ** 2 + (y * v - dy * u) ** 2
    c2 = 1 / (math.pi * amplitude2)
    return c2, dip, (eps + 1 / n0 ** 2) * c2 * dip ** 2 / 3


def close(x, y, tol):
    return abs(x / y - 1) < tol


# Tests of the bound norm, dipole integral and line strength
f_exact = {}
for n in list(range(2, 13)) + [20, 40]:
    norm, dip, f = bound_exact(n, LOWER_1S)
    assert norm == Fr(n ** 3, 2) * Fr(9, 2) / (1 - Fr(1, n * n))
    assert close(float(dip), dipole_formula(-1 / n ** 2), 1e-11)
    f_exact[n] = float(f)
    assert close(n ** 3 / 2 * f_exact[n], G(-1 / n ** 2), 1e-11)

# Tests of the continuum norm, dipole integral and density
rydberg_eV = sc.value("Rydberg constant times hc in eV")
euv_nm = 13.5
euv_eV = sc.h * sc.c / (euv_nm * 1e-9) / sc.e
eps_euv = euv_eV / rydberg_eV - 1
numeric = {}
for eps, r_end in [(0.0, 20000.0), (0.01, 4000.0), (1.0, 800.0),
                   (eps_euv, 400.0)]:
    c2, dip, dens = continuum_numeric(eps, LOWER_1S, r_end)
    # far-end matching at zero energy leaves an error of order 0.1/r_end
    tol = 5e-5 if eps == 0 else 1e-5
    assert close(c2, 2 / 9 * (1 + eps) * flat_factor(eps), tol)
    assert close(dip, dipole_formula(eps), 1e-6)
    assert close(dens, density(eps), tol)
    numeric[eps] = dens

# Smooth join: line data alone, continued through threshold
nodes = list(range(6, 13))
line_curve = BarycentricInterpolator(
    [-1 / n ** 2 for n in nodes], [n ** 3 / 2 * f_exact[n] for n in nodes])
from_lines_0 = float(line_curve(0.0))
from_lines_1 = float(line_curve(0.01))
assert close(from_lines_0, numeric[0.0], 5e-5)
assert close(from_lines_1, numeric[0.01], 1e-5)
slope = (numeric[0.01] - 500 * f_exact[10]) / 0.02 / numeric[0.0]
assert abs(slope + 8 / 3) < 3e-3  # central difference, error about 7e-4

# The join for another lower state, 2s
g40, g80 = [n ** 3 / 2 * float(bound_exact(n, LOWER_2S)[2]) for n in (40, 80)]
limit_2s = (4 * g80 - g40) / 3
threshold_2s = continuum_numeric(0.0, LOWER_2S, 20000.0)[2]
assert close(limit_2s, threshold_2s, 1e-4)

# Sum rule
n_all = np.arange(2, 20001)
f_all = np.array([2 / n ** 3 * G(-1 / n ** 2) for n in n_all.tolist()])
line_sum = float(f_all.sum())
cont_sum = quad(density, 0, 1)[0] + quad(density, 1, np.inf)[0]
assert abs(line_sum + cont_sum - 1) < 1e-6

# Cross-section factor, checked against the SI expression
a0_cm = sc.value("Bohr radius") * 100
sigma_unit = 4 * math.pi ** 2 * sc.alpha * a0_cm ** 2
sigma_SI = (sc.e ** 2 * sc.h / (4 * sc.epsilon_0 * sc.m_e * sc.c)
            / (rydberg_eV * sc.e) * 1e4)
assert close(sigma_unit, sigma_SI, 1e-7)
sigma_0 = sigma_unit * density(0.0)
sigma_euv = sigma_unit * density(eps_euv)

# Atomic hydrogen gas, rough round values
pressure_torr, temperature, path_cm, field = 0.001, 300.0, 100.0, 1.0
number_cm3 = pressure_torr * sc.torr / (sc.k * temperature) * 1e-6
column = number_cm3 * path_cm
mass_H = sc.m_p + sc.m_e
doppler = math.sqrt(sc.k * temperature / (mass_H * sc.c ** 2))  # rms, Ry


def blended_ratio(n):
    """Broadened line spectrum midway between n and n+1, divided by G."""
    eps = -1 / (n + 0.5) ** 2
    x = (eps + 1 / n_all[:500].astype(float) ** 2) / doppler
    gauss = np.exp(-x ** 2 / 2) / (math.sqrt(2 * math.pi) * doppler)
    return float((f_all[:500] * gauss).sum()) / G(eps)


ratios = {n: blended_ratio(n) for n in (40, 50, 60)}
assert ratios[40] < 0.2 and abs(ratios[60] - 1) < 0.01


def line_centre_depth(n):
    return (column * sigma_unit * f_exact[n]
            / (math.sqrt(2 * math.pi) * doppler))


field_au = field * 100 / sc.value("atomic unit of electric field")
stark_50 = 2 * 1.5 * 50 ** 2 * field_au  # manifold half-width, n^2 for n(n-1), Ry
stark_merge = (1 / (3 * field_au)) ** 0.2

print("1s->np lines: n, f_n, (n^3/2) f_n [per Ry]")
for n in (2, 3, 5, 10, 20, 40):
    print(f"  {n:3d}  {f_exact[n]:.6e}  {n**3/2*f_exact[n]:.6f}")
print(f"threshold density, formula: {G(0):.6f} per Ry")
print(f"threshold density, radial equation: {numeric[0.0]:.6f} per Ry")
print(f"threshold density, from lines n=6..12: {from_lines_0:.6f} per Ry")
print(f"threshold density, converted: {2*G(0):.6f} per hartree")
print(f"n^3 f_n at n=40: {40**3*f_exact[40]:.6f}")
print(f"density at 0.01 Ry, from lines: {from_lines_1:.6f} per Ry")
print(f"density at 0.01 Ry, radial eq.: {numeric[0.01]:.6f} per Ry")
print(f"relative slope across threshold: {slope:.4f} per Ry")
print(f"density at 1 Ry, formula: {density(1.0):.6f} per Ry")
print(f"density at 1 Ry, radial eq.: {numeric[1.0]:.6f} per Ry")
print(f"flat factor minus 1 at 0.01 Ry: {math.exp(-20*math.pi):.2e}")
print(f"flat factor at 1 Ry: {flat_factor(1.0):.6f}")
print(f"2s->np limit from lines: {limit_2s:.5f} per Ry")
print(f"2s->p threshold, radial eq.: {threshold_2s:.5f} per Ry")
print(f"sum of line strengths: {line_sum:.6f}")
print(f"continuum strength: {cont_sum:.6f}")
print(f"total strength: {line_sum+cont_sum:.6f}")
print(f"cross-section factor: {sigma_unit:.5e} cm2 Ry")
print(f"series-limit wavelength, fixed nucleus: "
      f"{sc.h*sc.c/(rydberg_eV*sc.e)*1e9:.3f} nm")
print(f"series-limit cross-section: {sigma_0:.4e} cm2")
print(f"EUV wavelength: {euv_nm} nm")
print(f"EUV photon energy: {euv_eV:.3f} eV")
print(f"EUV electron energy eps: {eps_euv:.4f} Ry")
print(f"EUV flat factor: {flat_factor(eps_euv):.4f}")
print(f"EUV density: {density(eps_euv):.5e} per Ry")
print(f"EUV cross-section: {sigma_euv:.4e} cm2")
print(f"atomic H pressure: {pressure_torr} Torr")
print(f"temperature: {temperature:.0f} K; path: {path_cm:.0f} cm")
print(f"atom density: {number_cm3:.4e} cm^-3")
print(f"optical depth at series limit: {column*sigma_0:.4e}")
print(f"optical depth at 13.5 nm: {column*sigma_euv:.4e}")
print(f"Doppler rms width at limit: {doppler:.4e} Ry")
for n in (40, 50, 60):
    print(f"mid-gap spectrum / smooth value, n={n}: {ratios[n]:.4f}")
for n in (10, 20, 40):
    print(f"line-centre optical depth (Doppler width at limit), n={n}: {line_centre_depth(n):.4f}")
print(f"neglected: electron/proton mass ratio {sc.m_e/sc.m_p:.3e}")
print(f"neglected: (q a0)^2 at limit {(sc.alpha/2)**2:.2e}")
print(f"neglected: (q a0)^2 at 13.5 nm "
      f"{(2*math.pi*a0_cm*1e7/euv_nm)**2:.2e}")
print(f"stray field: {field} V/cm")
print(f"neglected: Stark half-width at n=50, large-n estimate {stark_50:.2e} Ry")
print(f"Stark manifolds overlap from n about {stark_merge:.0f}")
print("tests ok")
```

It prints:

```
1s->np lines: n, f_n, (n^3/2) f_n [per Ry]
    2  4.161967e-01  1.664787
    3  7.910156e-02  1.067871
    5  1.393834e-02  0.871146
   10  1.605367e-03  0.802684
   20  1.966751e-04  0.786700
   40  2.446160e-05  0.782771
threshold density, formula: 0.781467 per Ry
threshold density, radial equation: 0.781469 per Ry
threshold density, from lines n=6..12: 0.781467 per Ry
threshold density, converted: 1.562935 per hartree
n^3 f_n at n=40: 1.565542
density at 0.01 Ry, from lines: 0.760994 per Ry
density at 0.01 Ry, radial eq.: 0.760994 per Ry
relative slope across threshold: -2.6674 per Ry
density at 1 Ry, formula: 0.115453 per Ry
density at 1 Ry, radial eq.: 0.115453 per Ry
flat factor minus 1 at 0.01 Ry: 5.16e-28
flat factor at 1 Ry: 1.001871
2s->np limit from lines: 1.83206 per Ry
2s->p threshold, radial eq.: 1.83208 per Ry
sum of line strengths: 0.565004
continuum strength: 0.434996
total strength: 1.000000
cross-section factor: 8.06728e-18 cm2 Ry
series-limit wavelength, fixed nucleus: 91.127 nm
series-limit cross-section: 6.3043e-18 cm2
EUV wavelength: 13.5 nm
EUV photon energy: 91.840 eV
EUV electron energy eps: 5.7501 Ry
EUV flat factor: 1.0785
EUV density: 3.11839e-03 per Ry
EUV cross-section: 2.5157e-20 cm2
atomic H pressure: 0.001 Torr
temperature: 300 K; path: 100 cm
atom density: 3.2188e+13 cm^-3
optical depth at series limit: 2.0293e-02
optical depth at 13.5 nm: 8.0976e-05
Doppler rms width at limit: 5.2476e-06 Ry
mid-gap spectrum / smooth value, n=40: 0.0750
mid-gap spectrum / smooth value, n=50: 0.7899
mid-gap spectrum / smooth value, n=60: 0.9977
line-centre optical depth (Doppler width at limit), n=10: 3.1692
line-centre optical depth (Doppler width at limit), n=20: 0.3883
line-centre optical depth (Doppler width at limit), n=40: 0.0483
neglected: electron/proton mass ratio 5.446e-04
neglected: (q a0)^2 at limit 1.33e-05
neglected: (q a0)^2 at 13.5 nm 6.07e-04
stray field: 1.0 V/cm
neglected: Stark half-width at n=50, large-n estimate 1.46e-06 Ry
Stark manifolds overlap from n about 70
tests ok
```
